# Bloch oscillation frequency of an electron in a strong field: verification in Python

```python
"""
Result under test: an electron in a crystal of period a in a static field F
oscillates with frequency f = e F a / h (Bloch oscillation), travels W/(e F),
and leaks to the next band with P = exp(-m a gap^2 / (4 hbar^2 e F)) per cycle
when the periodic potential is weak.
Symbols: e elementary charge, h Planck constant, m electron mass,
W width of the lowest band, gap = energy gap to the next band at the zone edge.
Independent road: Schroedinger equation on a grid with the crystal potential
v0*cos(2 pi x/a) plus the field energy e F x, solved by diagonalization.
The grid is coarse enough to put W and the travel up to half a percent too low.
Grid work uses nm, eV and fs; the formulas use SI.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

e, h, hbar, m = const.e, const.h, const.hbar, const.m_e
HBAR_EV_FS = hbar / e * 1e15
KINETIC_EV_NM2 = hbar**2 / (2 * m) / e * 1e18
POINTS = 16          # grid points per crystal period
CELLS = 100          # crystal periods in the box
SIGMA_NM = 3.0       # rms width of the initial packet


def bloch_frequency(a_nm, field_mv_cm):
    """Formula, in Hz."""
    return e * (field_mv_cm * 1e8) * (a_nm * 1e-9) / h


def next_band_loss_exponent(a_nm, field_mv_cm, gap_ev):
    """Exponent of the loss formula: P = exp(-exponent)."""
    return (m * a_nm * 1e-9 * (gap_ev * e)**2
            / (4 * hbar**2 * e * field_mv_cm * 1e8))


def band_edges(a_nm, v0_ev):
    """Width of lowest band, gap at zone edge, periodic ground function."""
    dx = a_nm / POINTS
    hop = KINETIC_EV_NM2 / dx**2
    x = np.arange(POINTS) * dx
    results = []
    for wrap_sign in (1, -1):    # zone centre, zone edge
        ham = np.diag(2 * hop + v0_ev * np.cos(2 * np.pi * x / a_nm))
        ham -= hop * (np.eye(POINTS, k=1) + np.eye(POINTS, k=-1))
        ham[0, -1] = ham[-1, 0] = -hop * wrap_sign
        results.append(np.linalg.eigh(ham))
    centre, edge = results
    width = edge[0][0] - centre[0][0]
    gap = edge[0][1] - edge[0][0]
    return width, gap, centre[1][:, 0]


def simulate(a_nm, field_mv_cm, v0_ev):
    """Evolve a lowest-band packet and measure its motion."""
    slope = 0.1 * field_mv_cm    # eV per nm
    dx = a_nm / POINTS
    hop = KINETIC_EV_NM2 / dx**2
    size = CELLS * POINTS + 1
    x = (np.arange(size) - (CELLS // 2) * POINTS) * dx
    potential = v0_ev * np.cos(2 * np.pi * x / a_nm) + slope * x
    energies, states = eigh_tridiagonal(2 * hop + potential,
                                        -hop * np.ones(size - 1))
    width, gap, cell_function = band_edges(a_nm, v0_ev)
    start = 10 * a_nm
    packet = (np.resize(cell_function, size)
              * np.exp(-(x - start)**2 / (4 * SIGMA_NM**2)))
    packet /= np.linalg.norm(packet)
    coeff = states.T @ packet
    keep = coeff**2 > 1e-16
    energies, states, coeff = energies[keep], states[:, keep], coeff[keep]
    weights = coeff**2

    def return_probability(t_fs):
        phases = np.exp(-1j * np.outer(np.atleast_1d(t_fs), energies)
                        / HBAR_EV_FS)
        return np.abs(phases @ weights)**2

    times = np.arange(10, 130, 0.1)
    prob = return_probability(times)
    assert prob.max() > 0.5, "packet never returns"
    first = int(np.argmax(prob > 0.5))
    guess = times[first + int(np.argmax(prob[first:first + 60]))]
    best = minimize_scalar(lambda t: -return_probability(t)[0],
                           bounds=(guess - 0.2, guess + 0.2),
                           method="bounded", options={"xatol": 1e-7})
    period = best.x

    t = np.linspace(0, period, 81)
    psi = states @ (coeff[:, None]
                    * np.exp(-1j * np.outer(energies, t) / HBAR_EV_FS))
    mean_x = x @ np.abs(psi)**2
    shift = np.sum(psi[:-POINTS].conj() * psi[POINTS:], axis=0)
    phase_rate = np.polyfit(t, np.unwrap(np.angle(shift)), 1)[0]
    return {"period": period, "return": -best.fun,
            "travel": mean_x[0] - mean_x.min(), "phase_rate": phase_rate,
            "levels": energies[weights > 1e-3], "width": width, "gap": gap}


# ---------------- worked example and its tests ----------------
a_nm, field, v0 = 0.5, 1.0, 1.0
f = bloch_frequency(a_nm, field)
period_fs = 1e15 / f
omega = 2 * np.pi * f
step_ev = h * f / e
ref = simulate(a_nm, field, v0)
travel_nm = ref["width"] / (0.1 * field)

assert abs(f / 12e12 - 1) < 0.02
assert abs(ref["period"] / period_fs - 1) < 2e-4
assert ref["return"] > 0.99
# the wave number k falls at the constant rate e F / hbar
assert abs(ref["phase_rate"] / (-omega * 1e-15) - 1) < 1e-3
# level ladder
spacings = np.diff(ref["levels"])
assert len(spacings) > 5
assert np.max(np.abs(spacings / step_ev - 1)) < 0.01
# travel: the packet has a finite spread in k, which rounds the turning point
assert abs(ref["travel"] / travel_nm - 1) < 0.02

# other band, other field, other period
cases = [(0.5, 1.0, 2.0), (0.5, 2.0, 2.0), (0.4, 2.0, 2.0)]
others = []
for case in cases:
    run = simulate(*case)
    assert abs(run["period"] * 1e-15 * bloch_frequency(*case[:2]) - 1) < 2e-4
    assert abs(run["travel"] / (run["width"] / (0.1 * case[1])) - 1) < 0.02
    others.append(run)
# a different band changes the travel but not the period
assert abs(others[0]["travel"] / ref["travel"] - 1) > 0.1

# weak potential: part of the packet is lost to the next band
weak_v0 = 0.3
weak = simulate(a_nm, field, weak_v0)
weak_loss = np.exp(-next_band_loss_exponent(a_nm, field, weak["gap"]))
assert abs((1 - weak["return"]) - weak_loss) < 0.01

# ---------------- neglected effects, rough values for hexagonal SiC ----------------
tau_fs, gap_sic, breakdown = 10.0, 3.2, 3.0
eps_r, density_cm3, drift_cm_s, heat_cap = 10.0, 1e16, 1e7, 2.0
temperature = 300.0
survival = np.exp(-period_fs / tau_fs)
omega_tau = omega * tau_fs * 1e-15
broadening_mev = HBAR_EV_FS / tau_fs * 1e3
model_loss = np.exp(-next_band_loss_exponent(a_nm, field, ref["gap"]))
log_valence = -next_band_loss_exponent(a_nm, field, gap_sic) / np.log(10)
field_change = (e * density_cm3 * 1e6 * travel_nm * 1e-9
                / (eps_r * const.epsilon_0)) / (field * 1e8)
heating = e * density_cm3 * drift_cm_s * field * 1e6 / heat_cap * 1e-9
thermal_mev = const.k * temperature / e * 1e3

print(f"elementary charge e = {e:.6e} C")
print(f"Planck constant h = {h:.6e} J s")
print(f"period a = {a_nm:.2f} nm")
print(f"field F = {field:.2f} MV/cm = {field*1e8:.1e} V/m")
print(f"energy step eFa = {e*field*1e8*a_nm*1e-9:.4e} J")
print(f"energy step eFa = {step_ev*1e3:.2f} meV")
print(f"Bloch frequency f = {f:.4e} Hz = {f*1e-12:.2f} THz")
print(f"angular frequency = {omega:.3e} rad/s")
print(f"Bloch period, formula = {period_fs:.3f} fs")
print(f"Bloch period, simulated = {ref['period']:.3f} fs")
print(f"return probability, simulated = {ref['return']:.5f}")
print(f"ladder step, simulated mean = {spacings.mean()*1e3:.3f} meV")
print(f"model potential V0 = {v0:.2f} eV")
print(f"band width W = {ref['width']:.3f} eV")
print(f"gap to next band = {ref['gap']:.3f} eV")
print(f"travel W/(eF) = {travel_nm:.2f} nm")
print(f"travel, simulated = {ref['travel']:.2f} nm")
print("other cases: a (nm), F (MV/cm), V0 (eV): period (fs), travel (nm)")
for case, run in zip(cases, others):
    print(f"  {case[0]:.1f}, {case[1]:.1f}, {case[2]:.1f}: "
          f"{run['period']:.3f}, {run['travel']:.2f}")
print(f"rough scattering time = {tau_fs:.0f} fs")
print(f"omega*tau = {omega_tau:.2f}")
print(f"tau for omega*tau = 1: {1e15/omega:.1f} fs")
print(f"survival over one period = {survival:.1e}")
print(f"level broadening hbar/tau = {broadening_mev:.0f} meV")
print(f"next-band loss per cycle, formula, model gap = {model_loss:.1e}")
print(f"weak potential V0 = {weak_v0:.2f} eV, gap = {weak['gap']:.3f} eV")
print(f"  loss per cycle, formula = {weak_loss:.3f}")
print(f"  loss per cycle, simulated = {1-weak['return']:.3f}")
print(f"rough gap of hexagonal SiC = {gap_sic:.1f} eV")
print(f"  log10 of tunnelling chance, very rough = {log_valence:.0f}")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print(f"  F / breakdown field = {field/breakdown:.2f}")
print(f"kT at {temperature:.0f} K = {thermal_mev:.1f} meV")
print(f"chosen carrier density = {density_cm3:.0e} cm^-3")
print(f"rough relative permittivity = {eps_r:.0f}")
print(f"  field change over travel = {field_change*100:.2f} %")
print(f"rough drift velocity = {drift_cm_s:.0e} cm/s")
print(f"rough heat capacity = {heat_cap:.0f} J/(cm^3 K)")
print(f"  Joule heating rate = {heating:.1f} K/ns")
print("success")
```

It prints:

```
elementary charge e = 1.602177e-19 C
Planck constant h = 6.626070e-34 J s
period a = 0.50 nm
field F = 1.00 MV/cm = 1.0e+08 V/m
energy step eFa = 8.0109e-21 J
energy step eFa = 50.00 meV
Bloch frequency f = 1.2090e+13 Hz = 12.09 THz
angular frequency = 7.596e+13 rad/s
Bloch period, formula = 82.713 fs
Bloch period, simulated = 82.713 fs
return probability, simulated = 0.99998
ladder step, simulated mean = 50.000 meV
model potential V0 = 1.00 eV
band width W = 1.062 eV
gap to next band = 0.998 eV
travel W/(eF) = 10.62 nm
travel, simulated = 10.58 nm
other cases: a (nm), F (MV/cm), V0 (eV): period (fs), travel (nm)
  0.5, 1.0, 2.0: 82.713, 7.39
  0.5, 2.0, 2.0: 41.357, 3.70
  0.4, 2.0, 2.0: 51.696, 7.49
rough scattering time = 10 fs
omega*tau = 0.76
tau for omega*tau = 1: 13.2 fs
survival over one period = 2.6e-04
level broadening hbar/tau = 66 meV
next-band loss per cycle, formula, model gap = 8.0e-08
weak potential V0 = 0.30 eV, gap = 0.300 eV
  loss per cycle, formula = 0.229
  loss per cycle, simulated = 0.227
rough gap of hexagonal SiC = 3.2 eV
  log10 of tunnelling chance, very rough = -73
rough breakdown field = 3 MV/cm
  F / breakdown field = 0.33
kT at 300 K = 25.9 meV
chosen carrier density = 1e+16 cm^-3
rough relative permittivity = 10
  field change over travel = 0.19 %
rough drift velocity = 1e+07 cm/s
rough heat capacity = 2 J/(cm^3 K)
  Joule heating rate = 8.0 K/ns
success
```
